\section*{Hydrogen diffusion with saturable traps in local equilibrium}

A calculation of how long hydrogen takes to fill or leave an oxide film needs a diffusivity. If the film contains traps, three choices must be made: which concentration the diffusivity multiplies, whether it stands inside or outside the spatial derivative, and at what concentration it is evaluated. For the 50 nm film treated below, a constant diffusivity for empty traps gives a characteristic filling time of 1585 s, and one for the trap filling at the surface gives 38 s. The model itself gives 238 s. The difference comes from the curve that relates trapped to mobile hydrogen.

Let $c$ be the concentration of mobile hydrogen, $c_t$ that of trapped hydrogen, and $C=c+c_t$ the total. Traps are immobile, have uniform density $N$, hold at most one atom each and share one binding energy $E_b>0$. Mobile atoms occupy a small fraction of the $N_s$ available sites per volume. The temperature is uniform, electric drift is absent, and no atom jumps directly between traps. The algebra uses atomic units, and $\beta$ is the inverse thermal energy.

The relation between $c_t$ and $c$ follows from counting. Placing $c_t$ atoms on $N$ traps in a unit volume can be done in $W$ ways, where, by Stirling's formula for large numbers,
\begin{equation}
\ln W=N\ln N-c_t\ln c_t-(N-c_t)\ln(N-c_t).
\end{equation}
The free energy of the trapped atoms, measured from the energy of a mobile site, is $-E_bc_t-\beta^{-1}\ln W$. Its derivative with respect to $c_t$ is their chemical potential. The mobile sites are counted in the same way, without the binding energy:
\begin{align}
\mu_t&=-E_b+\beta^{-1}\ln\frac{c_t}{N-c_t},\\
\mu_m&=\beta^{-1}\ln\frac{c}{N_s-c}\simeq\beta^{-1}\ln\frac{c}{N_s}.
\end{align}
The last form uses $c\ll N_s$. Local equilibrium means $\mu_t=\mu_m$ at each point, even while $c$ varies from point to point. Exponentiating this equality gives
\begin{equation}
\frac{c_t}{N-c_t}=Kc,\qquad K=\frac{e^{\beta E_b}}{N_s},
\end{equation}
and solving for $c_t$ gives
\begin{equation}
c_t=\frac{NKc}{1+Kc},\qquad \theta\equiv\frac{c_t}{N}=\frac{Kc}{1+Kc}.
\end{equation}
A difference in vibrational free energy between trap and mobile site would multiply $K$ by a further factor, which is set to one here.

Only mobile atoms carry current, so $J=-D\,\partial c/\partial x$, with $D$ the diffusivity in the absence of traps. Trapping moves atoms between two populations at the same place and cannot change $C$. Conservation therefore reads
\begin{equation}
\frac{\partial C}{\partial t}=-\frac{\partial J}{\partial x}=D\frac{\partial^2c}{\partial x^2}.
\label{balance}
\end{equation}
The slope of the trapped concentration is, by the quotient rule,
\begin{equation}
R\equiv\frac{dc_t}{dc}=NK\,\frac{(1+Kc)-Kc}{(1+Kc)^2}=\frac{KN}{(1+Kc)^2}.
\end{equation}
Hence $dC/dc=1+R$, and $\partial c/\partial x=(1+R)^{-1}\partial C/\partial x$. The current becomes
\begin{equation}
J=-D_{\rm eff}\frac{\partial C}{\partial x},\qquad
D_{\rm eff}=\frac{D}{1+KN/(1+Kc)^2}.
\label{deff}
\end{equation}
This is the effective diffusivity, and it belongs to the gradient of the total concentration. The same balance can be written for either variable:
\begin{align}
\frac{\partial C}{\partial t}&=\frac{\partial}{\partial x}\left(D_{\rm eff}\frac{\partial C}{\partial x}\right),\\
\frac{\partial c}{\partial t}&=D_{\rm eff}(c)\,\frac{\partial^2c}{\partial x^2}.
\end{align}
The second line follows from (\ref{balance}) with $\partial C/\partial t=(1+R)\,\partial c/\partial t$. Moving $D_{\rm eff}$ inside the derivative in that line would add the term $(dD_{\rm eff}/dc)(\partial c/\partial x)^2$. Since $D_{\rm eff}$ rises with $c$, this term is a spurious source of mobile hydrogen wherever there is a gradient.

When $C$ is the variable carried by a calculation, $c$ is recovered from $C=c+NKc/(1+Kc)$. Multiplying by $1+Kc$ and collecting powers of $c$ gives
\begin{equation}
Kc^2+bc-C=0,\qquad b=1+KN-KC.
\end{equation}
The product of the roots is negative, so one root is positive. Multiplying numerator and denominator of the usual solution by $b+\sqrt{b^2+4KC}$ puts it in the form
\begin{equation}
c=\frac{2C}{b+\sqrt{b^2+4KC}},
\end{equation}
which avoids subtracting nearly equal numbers when $b$ is positive.

For $Kc\ll1$ the traps are nearly empty and $D_{\rm eff}=D/(1+KN)$. The opposite limit, $D_{\rm eff}\to D$, requires $R\ll1$. If $KN\gg1$, this means $Kc\gg\sqrt{KN}$, a stronger demand than $Kc\gg1$. Traps that are mostly full can still slow diffusion strongly, because a small change in $c$ still changes their large population by more than it changes $c$ itself.

The worked film has round parameters. The migration energy is $E_m=0.8$ eV, the binding energy 0.5 eV, the attempt rate $\nu=10^{13}$ s$^{-1}$, the hop length $a=3$ \AA, and $N=10^{20}$ cm$^{-3}$. With one mobile site per $a^3$, $N_s=3.70\times10^{22}$ cm$^{-3}$. At 473 K the thermal energy is 0.0408 eV, so that
\begin{align}
D&=\tfrac16\nu a^2e^{-\beta E_m}=4.52\times10^{-12}\ {\rm cm^2/s},\\
K&=a^3e^{\beta E_b}=5.72\times10^{-18}\ {\rm cm^3}.
\end{align}
The factor $1/6$ is that of a random walk in three dimensions. These values give $KN=572$. The surface is held at $c_0=10^{18}$ cm$^{-3}$, where $Kc_0=5.72$, the trap filling is 0.85, and $R=572/(6.72)^2=12.7$. Thus $D_{\rm eff}=D/13.7=3.3\times10^{-13}$ cm$^2$/s, although most traps are full. At $c=10^{16}$ cm$^{-3}$ it is $8.8\times10^{-15}$ cm$^2$/s, and at $10^{19}$ cm$^{-3}$ it reaches $3.9\times10^{-12}$ cm$^2$/s, close to $D$.

An experiment that follows tagged atoms measures something else. Let $C$ be uniform and let a fraction $f(x,t)$ of the atoms carry a tag that does not alter their motion. When exchange with the traps is fast, the same fraction is tagged in both populations. The tagged balance is then
\begin{equation}
C\frac{\partial f}{\partial t}=Dc\frac{\partial^2f}{\partial x^2},\qquad
D_{\rm tracer}=D\frac{c}{C}=\frac{D}{1+KN/(1+Kc)}.
\end{equation}
The tracer law contains the ratio $C/c$, whereas (\ref{deff}) contains the slope $dC/dc$. They agree for empty traps, and again when mobile hydrogen far outnumbers the traps, but can differ strongly in between. At $c_0$ the tracer value is $5.2\times10^{-14}$ cm$^2$/s, about six times smaller than $D_{\rm eff}$. A tagged atom still spends most of its time trapped, while extra hydrogen finds few vacant traps.

Local equilibrium needs exchange that is fast compared with diffusion. To quantify this, let the traps capture and release atoms according to
\begin{equation}
\frac{\partial c_t}{\partial t}=kc(N-c_t)-pc_t,\qquad K=\frac{k}{p}.
\end{equation}
Setting the right side to zero returns the equilibrium relation. Now add disturbances $\delta c$ and $\delta c_t$, both proportional to $e^{iqx-st}$, to a uniform equilibrium state. To first order the exchange rate changes by $A\,\delta c-B\,\delta c_t$, where
\begin{equation}
A=k(N-c_t)=\frac{kN}{1+Kc},\qquad B=kc+p=p(1+Kc),
\end{equation}
so that $A/B=R$. With $w=Dq^2$, the two balances are
\begin{align}
-s\,\delta c&=-(w+A)\,\delta c+B\,\delta c_t,\\
-s\,\delta c_t&=A\,\delta c-B\,\delta c_t.
\end{align}
A nonzero solution requires $(w+A-s)(B-s)-AB=0$, or
\begin{equation}
s^2-(w+A+B)s+Bw=0.
\end{equation}
For $w\ll A+B$ the slow root is found by writing $s=(Bw+s^2)/(w+A+B)$ and inserting the leading value $s\simeq Bw/(A+B)$ in the square. Through second order in $w$,
\begin{align}
s&\simeq\frac{Bw}{A+B}\left[1-\frac{w}{A+B}+\frac{Bw}{(A+B)^2}\right]\nonumber\\
&=D_{\rm eff}q^2(1-\varepsilon),\qquad
\varepsilon=\frac{Dq^2R}{p(1+Kc)(1+R)^2}.
\end{align}
The prefactor is $D_{\rm eff}q^2$ because $B/(A+B)=1/(1+R)$. Finite exchange slows the decay by the relative amount $\varepsilon$.

For the film, release over the combined barrier has the rate $p=\nu e^{-\beta(E_m+E_b)}=0.142$ s$^{-1}$. The longest wave in a film of thickness $L$ with one blocked face has $q=\pi/(2L)$. With it, $\varepsilon=0.006$ at $c=10^{16}$ cm$^{-3}$ and 0.03 at $c_0$. A steep filling profile also contains shorter waves, so these values are a guide and not a bound. Solving the full exchange equations for the filling film gives a direct measure. At the time of half filling, the largest difference in $c$ from the local-equilibrium solution is 1.1\% of $c_0$. Making exchange 10 and 100 times faster at fixed $K$ reduces it to 0.12\% and 0.012\%, the convergence expected if (\ref{deff}) is the fast-exchange limit.

The filling time can be obtained without solving the nonlinear equation. Let the film be empty at first, hold its surface $x=0$ at $c_0$, and let no hydrogen pass its back face $x=L$. Write $C_0=C(c_0)$ and define the accumulated deficit
\begin{equation}
G(x)=\int_0^\infty[c_0-c(x,t)]\,dt.
\end{equation}
Differentiating twice and using (\ref{balance}) gives
\begin{equation}
DG''=-\int_0^\infty D\frac{\partial^2c}{\partial x^2}\,dt
=-\int_0^\infty\frac{\partial C}{\partial t}\,dt=-C_0.
\end{equation}
The fixed surface gives $G(0)=0$, and the blocked face gives $G'(L)=0$. Two integrations yield $G=(C_0/D)(Lx-x^2/2)$, and therefore
\begin{equation}
\tau\equiv\int_0^\infty\left[1-\frac{c(L,t)}{c_0}\right]dt
=\frac{L^2}{2D}\,\frac{C_0}{c_0}.
\label{tau}
\end{equation}
If $c(L,t)$ rises steadily, $\tau$ is the mean time at which mobile hydrogen appears at the back. Local equilibrium was not used on the way, so (\ref{tau}) also holds for slow exchange, provided the final state is the equilibrium one.

Here $C_0=8.61\times10^{19}$ cm$^{-3}$ and $L^2/D=5.535$ s, so $\tau=86.11\times5.535/2=238$ s. The simulated filling gives the same value. A constant $D_{\rm eff}$ would replace $C_0/c_0=86.1$ by $1+R$, which is 573 for empty traps and 13.7 at $c_0$. These replacements produce the 1585 s and 38 s of the opening. The mobile equation with $D_{\rm eff}$ wrongly placed inside the derivative gives 73 s.

When $Kc_0\gg1$ and $N\gg c_0$, filling takes a simple form. Traps behind a front at $x=s(t)$ are full, and those ahead are empty. Little hydrogen is stored in mobile form, so the current behind the front is nearly uniform and $c$ falls linearly from $c_0$ to zero. The front advances as fast as the current fills new traps:
\begin{equation}
N\frac{ds}{dt}=\frac{Dc_0}{s},\qquad s^2=\frac{2Dc_0t}{N}.
\end{equation}
It reaches the back at $t=NL^2/(2Dc_0)$, which is (\ref{tau}) with $C_0\to N$. For the film this is $100\times5.535/2=277$ s. The estimate puts half filling at one quarter of that time, 69 s, and 90\% filling at 0.81 of it, 224 s. The simulation gives 67 s and 220 s. With $Kc_0$ only 5.7 the front is not sharp, so agreement this close should not be relied on for other parameters.

Emptying starts from uniform $c_0$ with the traps in equilibrium, and the surface is then held at zero. Put $H(x)=\int_0^\infty c\,dt$. Since $C$ falls from $C_0$ to zero, $DH''=-C_0$, with the same boundary conditions as for $G$. The integral of $c(L,t)/c_0$ is therefore again $\tau$. The course of the process is nevertheless different. Half the hydrogen has left after 227 s, and 90\% after 1695 s, nearly eight times the 90\% filling time. With a constant diffusivity the two processes would mirror each other, because $c\to c_0-c$ would turn one solution into the other. The asymmetry thus comes from the dependence of $D_{\rm eff}$ on $c$: during filling the region next to the surface has the largest diffusivity, and during emptying it has the smallest.

The tail of the emptying follows from the dilute limit. The slowest profile that vanishes at the surface and has zero slope at the back is $\sin(\pi x/2L)$, so it decays at the rate
\begin{equation}
\lambda=\left(\frac{\pi}{2L}\right)^2\frac{D}{1+KN}=7.8\times10^{-4}\ {\rm s^{-1}},
\end{equation}
in agreement with the late simulated decay. The mean time $\tau$ understates how long hydrogen stays in the film, because it weighs mobile hydrogen, whose share $c/C$ of the total shrinks as the film empties. An anneal meant to remove hydrogen should be judged by the remaining total.

The parameters are meant to lie in the regime of amorphous indium gallium zinc oxide, used in films some tens of nanometres thick and annealed at a few hundred degrees Celsius. Total hydrogen near $10^{20}$ cm$^{-3}$ is a plausible rough level for sputtered films. The energies and the trap density are illustrative; in real films they depend on deposition and treatment. Two simplifications cost little here: mobile hydrogen occupies $3\times10^{-5}$ of its sites at $c_0$, and the mean trap spacing of 2.2 nm is small beside the thickness. Three other assumptions may fail in a real film and are examined next: the single binding energy, the absence of an electric field and the ideal surface.

In an amorphous network the binding energies are spread. Traps at each energy obey the same equilibrium relation, so $R$ becomes the average of $KN/(1+Kc)^2$ over energies. For a Gaussian of standard deviation $\sigma=0.1$ eV centred on 0.5 eV, $D_{\rm eff}$ is multiplied by 0.61 at $c=10^{16}$ cm$^{-3}$ and by 1.12 at $c_0$, while $\tau$ falls from 238 to 202 s. That a spread shortens filling follows from the shape of $\theta$ as a function of binding energy. Since $d\theta/dE_b=\beta\theta(1-\theta)$, the second derivative is $\beta^2\theta(1-\theta)(1-2\theta)$, which is negative above half filling. Around $\theta=0.85$, shallower traps lose more hydrogen than deeper ones gain, and $C_0$ drops. At low concentration the deep traps win and diffusion slows. The average assumes local equilibrium for every trap, however, and deep traps release slowly. Near $c=10^{14}$ cm$^{-3}$ their exchange rate $kc+p$ is no longer large compared with the decay rate of the longest wave in the film, so the averaged $D_{\rm eff}$ should not be used at such low concentrations.

Hydrogen often acts as a donor in such oxides. Suppose that all of it, mobile and trapped, is singly positive and balanced by free electrons of density $n=n_b+C$, with $n_b$ a fixed background. Fast electrons keep their electrochemical potential $\mu_e-\phi$ nearly uniform, so the electrostatic potential obeys $\partial\phi/\partial x=\partial\mu_e/\partial x$. Adding drift to the hydrogen current gives
\begin{equation}
J=-D\left(\frac{\partial c}{\partial x}+\beta c\frac{\partial\phi}{\partial x}\right)
=-D\left[1+\beta c(1+R)\frac{d\mu_e}{dn}\right]\frac{\partial c}{\partial x},
\end{equation}
because $dn/dc=1+R$. The constant $K$ is unchanged, since trapping moves no charge through a potential difference. For dilute electrons $\beta\,d\mu_e/dn=1/n$. Also $c(1+R)=c+N\theta(1-\theta)\le C$, so the bracket cannot exceed 2. Degenerate electrons raise it. With an effective mass of 0.3 electron masses and $n_b=10^{18}$ cm$^{-3}$, it is 1.6 at $c_0$ and reaches 2.5 at lower $c$. The field thus speeds transport, and at $c_0$ it does so by more than the spread of binding energies. At very low $c$ the order is reversed: the background electrons bring the bracket back to one, while the deep traps of the spread slow diffusion strongly.

A surface that exchanges hydrogen slowly acts the other way. If the entering current is $h[c_0-c(0,t)]$, integrating it over time gives $hG(0)=C_0L$. The deficit at the back rises by $G(0)=C_0L/h$, and $\tau$ is multiplied by $1+2D/(hL)$. It doubles when $h=2D/L=1.8\times10^{-6}$ cm/s.

Finally, the model can be carried to 300 K with the total held at $C_0$. The diffusivity falls to $5.5\times10^{-17}$ cm$^2$/s and the mobile concentration to $9.1\times10^{14}$ cm$^{-3}$. With the surface held at zero, (\ref{tau}) gives a mean time of about 700 years for mobile hydrogen to disappear from the back face; the last of the trapped hydrogen leaves later still. At fixed trap filling $c\propto1/K$, so this time scales as $e^{\beta(E_m+E_b)}$, and an error of 0.1 eV in the sum of the energies changes it by a factor near 50. The number indicates slow loss for these parameters; it is no lifetime prediction for a device. The numerical output below lists the values used.

\section*{Calculated quantities}
\begin{verbatim}
Temperature: 473.1 K
Migration energy: 0.8 eV
Binding energy: 0.5 eV
Attempt rate: 1e+13 1/s
Hop length: 3 angstrom
Mobile site density: 3.704e+22 cm^-3
Trap density N: 1e+20 cm^-3
Surface mobile concentration c0: 1e+18 cm^-3
Film thickness L: 50 nm
Thermal energy: 0.04077 eV
Trap-free diffusivity D: 4.517e-12 cm^2/s
Binding constant K: 5.717e-18 cm^3
K N: 571.7
K c0: 5.717
Trap filling at c0: 0.8511
Total concentration C0: 8.611e+19 cm^-3
C0/c0: 86.11
R at c0: 12.67
c = 1e+15 cm^-3: D_eff = 7.978e-15 cm^2/s
c = 1e+16 cm^-3: D_eff = 8.814e-15 cm^2/s
c = 1e+17 cm^-3: D_eff = 1.943e-14 cm^2/s
c = 1e+18 cm^-3: D_eff = 3.304e-13 cm^2/s
c = 1e+19 cm^-3: D_eff = 3.864e-12 cm^2/s
Tracer diffusivity at c0: 5.246e-14 cm^2/s
L^2/D: 5.535 s
Exact mean back-face time: 238.3 s
Simulated mean time, filling: 238.3 s
Simulated mean time, emptying: 238.3 s
Mean time from constant D_eff(0): 1585 s
Mean time from constant D_eff(c0): 37.83 s
Mean time from wrong divergence form: 72.58 s
50% filling time: 67.11 s
90% filling time: 220.4 s
50% emptying time: 227.2 s
90% emptying time: 1695 s
Final emptying rate: 0.0007785 1/s
Trap release rate p: 0.1422 1/s
Kinetic correction epsilon at c = 1e16 cm^-3: 0.005774
Kinetic correction epsilon at c0: 0.03164
50% filling time, full kinetics: 67.91 s
90% filling time, full kinetics: 222.2 s
Profile error / c0 at exchange speed 1, 10, 100: 1.06e-02, 1.19e-03, 1.20e-04
Mobile site occupation at c0: 2.7e-05
Mean trap spacing: 2.154 nm
Binding-energy spread (standard deviation): 0.1 eV
D_eff factor from spread, c = 1e16 cm^-3: 0.6121
D_eff factor from spread, c = c0: 1.123
Mean back-face time with spread: 201.7 s
Electron mass for field estimate: 0.3 electron masses
Background electrons for field estimate: 1e+18 cm^-3
Largest flux factor from field, c up to c0: 2.52
Flux factor from field at c0: 1.63
D at 300 K: 5.454e-17 cm^2/s
Mobile concentration at 300 K, same C0: 9.149e+14 cm^-3
Mean back-face emptying time at 300 K: 684.1 years
\end{verbatim}
